# Cryogenic Channel Heating with a Fourth-Power Boundary Law: test program

```python
"""Cryogenic channel heating with a fourth-power boundary law.

Result under test: P = s*A*(T^4 - T0^4), hence
    T = T0*(1 + x)^(1/4),  x = P/(s*A*T0^4),
compared with a constant resistance R0 = 1/(4*s*A*T0^3).
P: power, A: channel area, T0: substrate temperature,
T: lattice temperature, read as that of the phonons striking the boundary,
s = a*pi^2*k^4/(120*hbar^3)*(1/cl^2 + 2/ct^2): boundary coefficient,
a: mean phonon transmission, cl and ct: longitudinal and transverse speeds.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import k as kB, hbar, h as planck, e as qe, m_e, pi
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Round or rough inputs
width, length = 1e-6, 1e-6
area = width * length
bath = 4.2
transmission = 0.5
cl, ct = 9000.0, 5400.0            # silicon, rough isotropic averages
cl_ox, ct_ox = 5900.0, 3700.0      # silicon dioxide, rough
rho_si, rho_ox = 2330.0, 2200.0
oxide = 25e-9
body = 60e-9                       # film plus gate stack
strip = 100e-9                     # heated strip near the drain
bias = {"subthreshold": (0.1e-6, 0.05),    # near threshold, not deep below it
        "linear on": (20e-6, 0.05),
        "saturation": (20e-6, 0.5)}       # lower gate voltage than linear on
power = {name: i * v for name, (i, v) in bias.items()}
speeds = (cl, ct, ct)

# Boundary coefficient from the closed formula
s_black = pi**2 * kB**4 / (120 * hbar**3) * sum(1 / c**2 for c in speeds)
s = transmission * s_black


def temperature(p, t0=bath, coeff=s):
    return (t0**4 + p / (coeff * area))**0.25


# Phonon flux and energy density directly from sums over wave vectors
nodes, weights = np.polynomial.legendre.leggauss(100)
nodes, weights = (nodes + 1) / 2, weights / 2


def radial_energy(c, temp):
    """Integral of k^2 * (phonon energy) * (occupation) over k."""
    kmax = 45 * kB * temp / (hbar * c)
    wave = kmax * nodes
    energy = hbar * c * wave
    return kmax * np.sum(weights * wave**2 * energy
                         / np.expm1(energy / (kB * temp)))


def flux_from_definition(temp):
    hemisphere = 2 * pi * np.sum(weights * nodes)
    return sum(c * radial_energy(c, temp) for c in speeds) \
        * hemisphere / (2 * pi)**3


def speed_weighted_energy(temp):
    return sum(c * radial_energy(c, temp) for c in speeds) \
        * 4 * pi / (2 * pi)**3


for temp in (1.0, 4.2, 20.0):
    assert abs(flux_from_definition(temp) / (s_black * temp**4) - 1) < 1e-7


def numerical_temperature(p, t0=bath):
    cold = flux_from_definition(t0)

    def balance(temp):
        return transmission * area * (flux_from_definition(temp) - cold) - p
    return brentq(balance, 0.9 * t0, 200.0, xtol=1e-12, rtol=1e-13)


for p in power.values():
    for t0 in (1.0, bath):
        assert abs(numerical_temperature(p, t0) / temperature(p, t0) - 1) < 1e-7

# Differential resistance at zero and at finite power
R0 = 1 / (4 * s * area * bath**3)
for p in (0.0, power["linear on"]):
    step = 1e-10 if p == 0 else 1e-3 * p
    slope = (numerical_temperature(p + step)
             - numerical_temperature(p - step)) / (2 * step)
    assert abs(slope * 4 * s * area * temperature(p)**3 - 1) < 1e-4


# Error ratio of the constant resistance
def error_ratio(r):
    return (1 + r) * (1 + r**2) / 4


for p in power.values():
    root = numerical_temperature(p)
    assert abs(R0 * p / (root - bath) / error_ratio(root / bath) - 1) < 1e-5
    chord = 1 / (s * area * (root + bath) * (root**2 + bath**2))
    assert abs((root - bath) / p / chord - 1) < 1e-5
crossover = s * area * bath**4
small_x = 0.01
small_rise = numerical_temperature(small_x * crossover) - bath
small_ratio = R0 * small_x * crossover / small_rise
assert abs((small_ratio - 1) / (3 * small_x / 8) - 1) < 0.01
r_ten = brentq(lambda r: error_ratio(r) - 1.1, 1.0, 2.0)
p_ten = crossover * (r_ten**4 - 1)
p_sat = power["saturation"]
log_slope = np.log(numerical_temperature(2 * p_sat)
                   / numerical_temperature(p_sat)) / np.log(2)
assert abs(log_slope - 0.25) < 0.002

# Lateral spreading by phonon diffusion alone, without electrons in a metal gate:
# conductivity from heat capacity, mean free path = body. Diffusion is marginal
# here, since the decay length is only 1.6 mean free paths, and it puts the
# peak temperatures of the strip somewhat low.
dT = 0.01
kappa10 = body / 3 * (speed_weighted_energy(10 + dT)
                      - speed_weighted_energy(10 - dT)) / (2 * dT)
kappa_coeff = kappa10 / 10**3
decay = body * np.sqrt(4 / (3 * transmission))


def strip_temperature(p, b):
    excess = p / (s * b * width) * (1 - np.exp(-b / (2 * decay)))
    return (bath**4 + excess)**0.25


def strip_numerical(p, b):
    """Finite volumes for T itself, half of a symmetric structure."""
    dx = 2e-9
    count = int(round((b / 2 + 12 * decay) / dx))
    x = (np.arange(count) + 0.5) * dx
    source = np.where(x < b / 2, p / (b * width), 0.0)
    temp = np.full(count, (bath**4 + source[0] / s)**0.25)
    for _ in range(500):
        middle = (temp[1:] + temp[:-1]) / 2
        link = kappa_coeff * middle**3 * body / dx**2
        diagonal = s * (temp + bath) * (temp**2 + bath**2)
        diagonal[:-1] += link
        diagonal[1:] += link
        bands = np.zeros((3, count))
        bands[0, 1:] = -link
        bands[1] = diagonal
        bands[2, :-1] = -link
        change = bath + solve_banded((1, 1), bands, source) - temp
        temp = temp + 0.3 * change
    assert np.max(np.abs(change)) < 1e-6
    return temp[0]


for name in ("subthreshold", "saturation"):
    for b in (strip, length):
        rise_num = strip_numerical(power[name], b) - bath
        rise_formula = strip_temperature(power[name], b) - bath
        assert abs(rise_num / rise_formula - 1) < 3e-3

# Transmission limits of the thin oxide
sum_si = 1 / cl**2 + 2 / ct**2
sum_ox = 1 / cl_ox**2 + 2 / ct_ox**2
enter = sum_ox / (sum_si + sum_ox)
leave = 1 - enter
diffuse = enter / (1 + enter)
bounces = sum(enter * leave * (1 - leave)**(2 * n) for n in range(200))
assert abs(bounces / diffuse - 1) < 1e-10
z1, z2 = rho_si * ct, rho_ox * ct_ox


def slab(phase):
    return 1 / (1 + 0.25 * (z1 / z2 - z2 / z1)**2 * np.sin(phase)**2)


for phase in (0.3, 1.0, 2.2):
    tangent = np.tan(phase)
    z_in = z2 * (z1 + 1j * z2 * tangent) / (z2 + 1j * z1 * tangent)
    assert abs(1 - abs((z_in - z1) / (z_in + z1))**2 - slab(phase)) < 1e-12


def specular(temp):
    y = 45 * nodes
    spectrum = weights * y**3 / np.expm1(y)
    phase = y * kB * temp / hbar * oxide / ct_ox
    return np.sum(spectrum * slab(phase)) / np.sum(spectrum)


# Other neglected effects
T_on, T_sat = temperature(power["linear on"]), temperature(p_sat)
kappa_oxide, kappa_substrate = 0.1, 50.0       # rough, W/(m K)
drop_on = power["linear on"] / area * oxide / kappa_oxide
drop_sat = p_sat / area * oxide / kappa_oxide
spread_sat = p_sat / (4 * kappa_substrate * np.sqrt(area / pi))
edge_frequency = 4.5e12                        # rough transverse zone edge
X = planck * edge_frequency / (kB * T_sat)
dispersed = quad(lambda y: y * (X * np.arcsin(y / X))**2 / np.expm1(y), 0, X)[0]
dispersion = dispersed / (pi**4 / 15) - 1
peak = brentq(lambda y: 3 * (1 - np.exp(-y)) - y, 1, 5)
wavelength = planck * ct / (peak * kB * bath)

# Electron gas: degenerate, two valleys, rough energy relaxation time
tau, density = 10e-12, 5e16
states = 2 * 0.19 * m_e / (pi * hbar**2)
fermi = density / states
heat_flux = power["linear on"] / area
T_el = np.sqrt(T_on**2 + 6 * heat_flux * tau / (pi**2 * kB**2 * states))


def electron_energy(temp):
    kt = kB * temp
    eta = np.log(np.expm1(fermi / kt))
    integral = quad(lambda y: y / (np.exp(y - eta) + 1), 0, eta + 40,
                    points=[eta], limit=200, epsabs=1e-10)[0]
    return states * kt**2 * integral


loss = (electron_energy(T_el) - electron_energy(T_on)) / tau
assert abs(loss / heat_flux - 1) < 0.03

# Printed results
print(f"channel width, length: {width*1e6:.1f}, {length*1e6:.1f} um")
print(f"substrate temperature: {bath:.1f} K")
print(f"Si speeds cl, ct: {cl:.0f}, {ct:.0f} m/s (rough)")
print(f"oxide speeds cl, ct: {cl_ox:.0f}, {ct_ox:.0f} m/s (rough)")
print(f"densities Si, oxide: {rho_si:.0f}, {rho_ox:.0f} kg/m3 (rough)")
print(f"chosen transmission a: {transmission:.2f}")
print(f"s for a = 1: {s_black:.1f} W/(m2 K4)")
print(f"s used: {s:.1f} W/(m2 K4)")
print(f"s*A: {s*area*1e9:.4f} nW/K4")
print(f"crossover power P*: {crossover*1e9:.2f} nW")
print(f"R0 at substrate temperature: {R0*1e-6:.2f} K/uW")
for name, (current, voltage) in bias.items():
    p = power[name]
    T = temperature(p)
    print(f"{name}: I = {current*1e6:.1f} uA, V = {voltage:.2f} V")
    print(f"  P = {p*1e9:.1f} nW, x = {p/crossover:.4f}")
    print(f"  T = {T:.3f} K, rise = {T-bath:.4f} K")
    print(f"  constant-R0 rise = {R0*p:.4f} K")
    print(f"  rise ratio R0/true = {R0*p/(T-bath):.3f}")
R_sat = (T_sat - bath) / p_sat
p_sub = power["subthreshold"]
print(f"chord resistance in saturation: {R_sat*1e-6:.3f} K/uW")
print(f"its subthreshold rise: {R_sat*p_sub*1e3:.2f} mK")
print(f"true/that rise: {(temperature(p_sub)-bath)/(R_sat*p_sub):.1f}")
print(f"R0 10% high at: P = {p_ten*1e9:.2f} nW")
print(f"  rise there: {(r_ten-1)*bath:.3f} K = {(r_ten-1)*100:.2f} % of T0")
print(f"log slope of T against P, 10-20 uW: {log_slope:.4f}")
print(f"1 K bath: P* = {s*area*1e9:.4f} nW")
print(f"  subthreshold T = {temperature(p_sub, 1.0):.3f} K")
print(f"  saturation T = {temperature(p_sat, 1.0):.3f} K")
for a in (0.25, 1.0):
    Ta = temperature(power["linear on"], coeff=a * s_black)
    print(f"linear-on T for a = {a:.2f}: {Ta:.2f} K")
print(f"diffuse-oxide transmission: {diffuse:.3f}")
print(f"specular transmission, {bath:.1f} K: {specular(bath):.3f}")
print(f"specular transmission, saturation T: {specular(T_sat):.3f}")
print(f"body, lateral decay length: {body*1e9:.0f}, {decay*1e9:.1f} nm")
print(f"drain strip length: {strip*1e9:.0f} nm")
print(f"  subthreshold peak T: {strip_temperature(p_sub, strip):.3f} K")
print(f"  saturation peak T: {strip_temperature(p_sat, strip):.2f} K")
print(f"oxide: {oxide*1e9:.0f} nm, {kappa_oxide:.1f} W/(m K) (rough)")
print(f"  drop for uniform heating, linear on, saturation: {drop_on:.2f}, {drop_sat:.2f} K")
print(f"substrate conductivity: {kappa_substrate:.0f} W/(m K) (rough)")
print(f"  diffusive spreading formula (not valid at this size): {spread_sat:.3f} K")
print(f"zone-edge frequency: {edge_frequency*1e-12:.1f} THz (rough)")
print(f"  transverse flux change at saturation T: {dispersion*100:.1f} %")
print(f"peak phonon wavelength at {bath:.1f} K: {wavelength*1e9:.1f} nm")
print(f"electron density: {density*1e-4:.1e} cm^-2")
print(f"electron energy relaxation: {tau*1e12:.0f} ps (rough)")
print(f"  Fermi energy: {fermi/qe*1e3:.1f} meV")
print(f"  linear-on electron temperature: {T_el:.1f} K")
print("tests ok")
```

It prints:

```
channel width, length: 1.0, 1.0 um
substrate temperature: 4.2 K
Si speeds cl, ct: 9000, 5400 m/s (rough)
oxide speeds cl, ct: 5900, 3700 m/s (rough)
densities Si, oxide: 2330, 2200 kg/m3 (rough)
chosen transmission a: 0.50
s for a = 1: 206.2 W/(m2 K4)
s used: 103.1 W/(m2 K4)
s*A: 0.1031 nW/K4
crossover power P*: 32.09 nW
R0 at substrate temperature: 32.72 K/uW
subthreshold: I = 0.1 uA, V = 0.05 V
  P = 5.0 nW, x = 0.1558
  T = 4.355 K, rise = 0.1548 K
  constant-R0 rise = 0.1636 K
  rise ratio R0/true = 1.057
linear on: I = 20.0 uA, V = 0.05 V
  P = 1000.0 nW, x = 31.1663
  T = 10.002 K, rise = 5.8023 K
  constant-R0 rise = 32.7246 K
  rise ratio R0/true = 5.640
saturation: I = 20.0 uA, V = 0.50 V
  P = 10000.0 nW, x = 311.6630
  T = 17.661 K, rise = 13.4611 K
  constant-R0 rise = 327.2461 K
  rise ratio R0/true = 24.310
chord resistance in saturation: 1.346 K/uW
its subthreshold rise: 6.73 mK
true/that rise: 23.0
R0 10% high at: P = 9.02 nW
  rise there: 0.268 K = 6.39 % of T0
log slope of T against P, 10-20 uW: 0.2494
1 K bath: P* = 0.1031 nW
  subthreshold T = 2.652 K
  saturation T = 17.647 K
linear-on T for a = 0.25: 11.85 K
linear-on T for a = 1.00: 8.48 K
diffuse-oxide transmission: 0.406
specular transmission, 4.2 K: 0.913
specular transmission, saturation T: 0.913
body, lateral decay length: 60, 98.0 nm
drain strip length: 100 nm
  subthreshold peak T: 4.740 K
  saturation peak T: 24.96 K
oxide: 25 nm, 0.1 W/(m K) (rough)
  drop for uniform heating, linear on, saturation: 0.25, 2.50 K
substrate conductivity: 50 W/(m K) (rough)
  diffusive spreading formula (not valid at this size): 0.089 K
zone-edge frequency: 4.5 THz (rough)
  transverse flux change at saturation T: 4.8 %
peak phonon wavelength at 4.2 K: 21.9 nm
electron density: 5.0e+12 cm^-2
electron energy relaxation: 10 ps (rough)
  Fermi energy: 31.5 meV
  linear-on electron temperature: 57.6 K
tests ok
```
